# Fuchs–Sondheimer Film Conductivity as a Series over Film Crossings

To estimate the resistivity of a thin metal film from its thickness, mean free path and surface quality, one must decide whether the losses at the two surfaces may simply be added. If they may, one term inversely proportional to thickness suffices in the conductivity, whose reciprocal is the resistivity. If they may not, carriers that fly from one surface to the other without a bulk collision must be counted, and one must know after how many crossings the count can stop. Expanding the Fuchs–Sondheimer integral answers both questions.

Take a film of thickness \(d\) with its normal along \(z\) and a weak electric field \(E\) along \(x\), in the plane. The Fermi surface is spherical, with Fermi speed \(v\), and bulk scattering has one isotropic relaxation time \(\tau\), so the bulk mean free path is \(\lambda=v\tau\). Both surfaces reflect a fraction \(p\) of the carriers specularly, at every angle, and the rest diffusely. The thickness enters through \(\kappa=d/\lambda\).

For electrons of charge \(-e\), let \(f_0\) be the equilibrium distribution and \(f_1\) its deviation to first order in the field. The steady Boltzmann equation is

\[
v_z\frac{\partial f_1}{\partial z}+\frac{f_1}{\tau}=eEv_x\frac{\partial f_0}{\partial\varepsilon}.
\]

Far from any surface the gradient vanishes and \(f_1=eE\tau v_x\,\partial f_0/\partial\varepsilon\). In the film, write \(f_1\) as this bulk value times a factor \(g\). Let \(\mu=|v_z|/v\), and let \(\zeta\), running from 0 to 1, be the distance from the surface the carrier has left, divided by \(d\). Dividing by the bulk value gives

\[
\frac{\mu}{\kappa}\frac{dg}{d\zeta}=1-g .
\]

The two surfaces are alike, so upward and downward carriers have the same function \(g(\zeta)\). Specular reflection preserves \(v_x\) and passes on a fraction \(p\) of the arriving deviation. Diffuse reflection sends carriers out with no preferred in-plane direction, so it contributes nothing to a deviation proportional to \(v_x\). The boundary condition is therefore \(g(0)=p\,g(1)\).

The general solution is \(g=1-Ae^{-\kappa\zeta/\mu}\). With \(x=e^{-\kappa/\mu}\), the probability of one crossing without a bulk collision, the boundary condition reads

\[
1-A=p(1-Ax)\quad\Rightarrow\quad A=\frac{1-p}{1-px}.
\]

Since \(\int_0^1e^{-\kappa\zeta/\mu}d\zeta=(\mu/\kappa)(1-x)\), the average of \(g\) over the thickness is

\[
S(\mu)=1-(1-p)\frac{\mu}{\kappa}\,\frac{1-x}{1-px}.
\]

The current contains one factor \(v_x\) from the velocity and another from \(f_1\). Each direction thus has weight \(v_x^2=v^2(1-\mu^2)\cos^2\varphi\). The azimuthal integral is the same in film and bulk and cancels. Because \(\int_0^1(1-\mu^2)d\mu=2/3\), the ratio of film to bulk conductivity is

\[
\frac{\sigma}{\sigma_0}=\frac32\int_0^1(1-\mu^2)S(\mu)\,d\mu .
\]

Now set \(\mu=1/t\), so that \(d\mu=-dt/t^2\) and the limits become 1 and infinity. The factor \((1-\mu^2)\mu\,d\mu\) turns into \((t^{-3}-t^{-5})dt\) once the limits are put in ascending order. The result is the Fuchs–Sondheimer integral,

\[
\frac{\sigma}{\sigma_0}=1-\frac{3(1-p)}{2\kappa}\int_1^\infty\left(\frac1{t^3}-\frac1{t^5}\right)\frac{1-e^{-\kappa t}}{1-pe^{-\kappa t}}\,dt .
\]

For \(0\le p<1\) the reciprocal of the denominator is the sum of a geometric series, and multiplying that series by \(1-x\) gives

\[
\frac{1-x}{1-px}=1+\sum_{n=1}^\infty(p^n-p^{n-1})x^n
=1-(1-p)\sum_{n=1}^\infty p^{n-1}x^n .
\]

All terms of the last sum are non-negative, so it may be integrated term by term. The integrals are exponential integrals, \(E_k(y)=\int_1^\infty t^{-k}e^{-yt}dt\), and they enter through the combination

\[
F(y)=E_3(y)-E_5(y),\qquad F(0)=\tfrac12-\tfrac14=\tfrac14 .
\]

The leading 1 of the expansion gives \(-3(1-p)/(8\kappa)\). The sum carries a second minus sign and a second factor \(1-p\), so it enters positively:

\[
\boxed{\frac{\sigma}{\sigma_0}=1-\frac{3(1-p)}{8\kappa}
+\frac{3(1-p)^2}{2\kappa}\sum_{n=1}^\infty p^{n-1}F(n\kappa)}
\]

At \(p=1\) both surface contributions vanish and the bulk conductivity returns. At \(p=0\) the term \(n=1\) alone survives, and the series closes after one pair of exponential integrals.

To see what the \(n\)th term stands for, follow a carrier along its path through specular reflections, which leave \(v_x\) unchanged. The Boltzmann equation along the path is \(\lambda\,dg/ds=1-g\), and \(g\) starts from zero at a diffuse reflection. At a distance \(b\) beyond that event,

\[
g(b)=1-e^{-b/\lambda}=\frac1\lambda\int_0^b e^{-(b-a)/\lambda}\,da .
\]

The field adds to the deviation at each earlier point \(a\), and bulk collisions erase part of that addition before the carrier reaches \(b\). Let the path between two successive diffuse reflections have length \(L\). Integrating \(g\) over it gives

\[
\int_0^L g(b)\,db=L-\lambda\left(1-e^{-L/\lambda}\right).
\]

Such a path consists of \(n\) complete crossings if the first \(n-1\) surface encounters are specular and the \(n\)th is diffuse. This has probability \((1-p)p^{n-1}\), and the length is \(L=nd/\mu\). The mean length is

\[
\langle L\rangle=\frac d\mu(1-p)\sum_{n=1}^\infty np^{n-1}=\frac{d}{\mu(1-p)} .
\]

A random point in the film lies on a given path with probability proportional to the length of that path. The film average of \(g\) is therefore the mean of the integral above divided by \(\langle L\rangle\):

\[
S(\mu)=1-\frac{\lambda}{\langle L\rangle}\left[1-\left\langle e^{-L/\lambda}\right\rangle\right]
=1-(1-p)\frac\mu\kappa\left[1-(1-p)\sum_{n=1}^\infty p^{n-1}x^n\right].
\]

This is the expanded form of \(S(\mu)\) term by term, and it fixes the meaning. The \(n\)th term belongs to carriers that leave one diffuse reflection, cross the film \(n\) times with \(n-1\) specular reflections and no bulk collision, and end at the next diffuse reflection. It is not the whole current carried on such paths. The term \(3(1-p)/(8\kappa)\) charges every diffuse reflection with the loss it would cause if the next one were infinitely far away. When the next one comes within reach of a free flight, that charge is too large, and the \(n\)th term gives back the excess. This is why the terms are positive.

The boxed series is ordered by crossings, but it is not yet a power series in \(p\), because its prefactors also contain \(p\). Expand \((1-p)^2=1-2p+p^2\) and collect equal powers. The constant term is

\[
c_0=1-\frac{3}{8\kappa}+\frac{3}{2\kappa}F(\kappa).
\]

The first power receives \(3/(8\kappa)\) from the surface loss, which equals \((3/2\kappa)F(0)\), together with \((3/2\kappa)[F(2\kappa)-2F(\kappa)]\) from the sum. Higher powers receive three neighbouring terms of the sum. Both cases have the same form, so \(\sigma/\sigma_0=\sum_{m\ge0}c_mp^m\) with

\[
c_m=\frac{3}{2\kappa}\Big[F\big((m+1)\kappa\big)-2F(m\kappa)+F\big((m-1)\kappa\big)\Big],\qquad m\ge1 .
\]

Writing \(F\) as an integral over \(\mu\) combines the three exponentials into a square:

\[
c_m=\frac32\int_0^1(1-\mu^2)\,\frac\mu\kappa\,x^{m-1}(1-x)^2\,d\mu>0 .
\]

This form also has a reading in terms of paths. Trace a carrier backwards from a random point in the film. Its distance \(s\) to the last surface is uniformly distributed between 0 and \(d/\mu\), so the mean of \(e^{-s/\lambda}\) is \((\mu/\kappa)(1-x)\). The stretch of path lying behind exactly \(m\) reflections starts \(m-1\) crossings further back and is one crossing long. Its contribution to \(g\), apart from the factor \(p^m\), is

\[
\frac1\lambda\left\langle\int_{s+(m-1)d/\mu}^{s+md/\mu}e^{-l/\lambda}dl\right\rangle
=\frac\mu\kappa(1-x)\,x^{m-1}(1-x),
\]

which, once weighted by \(\tfrac32(1-\mu^2)\), is the integrand found above. Thus \(c_mp^m\) is the part of \(\sigma/\sigma_0\) due to momentum that the carriers gained from the field exactly \(m\) reflections ago, that is, on the stretch of path just before the last \(m\) reflections, and have kept through all of them. The two series have the same sum but sort the paths differently: one by the number of crossings between diffuse events, the other by the number of reflections survived.

How fast the crossing series converges follows from \(F\) at large argument. There the integral is dominated by \(t\) near 1. With \(t=1+u/y\), one has \(t^{-3}-t^{-5}\approx2u/y\), and

\[
F(y)\approx\frac{e^{-y}}{y}\int_0^\infty\frac{2u}{y}e^{-u}du=\frac{2e^{-y}}{y^2}.
\]

The ratio of successive terms therefore tends to \(pe^{-\kappa}\), which is below 1 for every physical \(p\) and any finite thickness. Since \(F\) decreases, replacing \(F(n\kappa)\) by \(F((N+1)\kappa)\) in all terms beyond the \(N\)th and summing the geometric series bounds the remainder:

\[
0\le R_N\le\frac{3(1-p)}{2\kappa}\,p^N F\big((N+1)\kappa\big).
\]

In a thick film, \(\kappa\gg1\), the first crossing term is about \(3(1-p)^2e^{-\kappa}/\kappa^3\). The conductivity then differs from simple addition of the two surface losses only by an exponentially small amount. The resistivity is the reciprocal, so its ratio to the bulk value still exceeds \(1+3(1-p)/(8\kappa)\) by about the square of the last term.

The thin limit behaves quite differently. Differentiating under the integral gives \(F'=-(E_2-E_4)\) and \(F''=E_1-E_3\). At zero argument \(E_2-E_4=1-\tfrac13\), while \(E_1(y)\) grows as \(\ln(1/y)\). Integrating twice,

\[
F(y)=\frac14-\frac{2y}{3}+\frac{y^2}{2}\ln\frac1y+O(y^2).
\]

Insert this with \(y=n\kappa\), holding \(p<1\) fixed. The sums needed are \(\sum p^{n-1}=1/(1-p)\), \(\sum np^{n-1}=1/(1-p)^2\) and \(\sum n^2p^{n-1}=(1+p)/(1-p)^3\). The constant \(\tfrac14\) yields \(+3(1-p)/(8\kappa)\) and cancels the surface loss. The linear term yields \(-1\) and cancels the bulk value. What remains is

\[
\frac{\sigma}{\sigma_0}\approx\frac{3\kappa}{4}\,\frac{1+p}{1-p}\,\ln\frac1\kappa .
\]

This requires \(\kappa\ll1-p\), because paths of about \(1/(1-p)\) crossings must still be short compared with \(\lambda\). Even then the formula gives the trend better than the value, since the neglected terms of order \(\kappa\) are smaller only by a logarithm. At \(p=0.5\) it is 22% too high for \(\kappa=0.01\) and still 10% too high for \(\kappa=10^{-4}\). The cancellation needs the whole sum. If the series is cut after \(N\) terms, the constant \(\tfrac14\) leaves behind \(-3(1-p)p^N/(8\kappa)\), which for \(0<p<1\) drives the computed conductivity negative as \(\kappa\to0\). The true conductivity is itself only of order \(\kappa\ln(1/\kappa)\), so the number of terms must grow as the film gets thinner, until \(p^N\) is small compared with \(\kappa^2\ln(1/\kappa)\).

For a worked case take \(d=5\) nm, \(\lambda=10\) nm, \(p=0.5\) and a bulk resistivity of 11 µΩ cm. Then \(\kappa=0.5\), the surface loss is \(3(0.5)/(8\times0.5)=0.375\), and the prefactor of the sum is \(3(0.5)^2/(2\times0.5)=0.75\). The first term is \(0.75\times(0.22160-0.13098)=0.0680\), and the second is \(0.75\times0.5\times0.03924=0.0147\). Continuing in this way:

| \(n\) | \(F(n\kappa)\) | term | \(\sigma/\sigma_0\) so far |
|---|---|---|---|
| 0 | – | – | 0.6250 |
| 1 | 0.09063 | 0.0680 | 0.6930 |
| 2 | 0.03924 | 0.0147 | 0.7077 |
| 3 | 0.01821 | 0.0034 | 0.7111 |
| 4 | 0.00881 | 0.0008 | 0.7119 |

Numerical quadrature of the Fuchs–Sondheimer integral gives 0.7122. The film resistivity is \(11/0.7122=15.4\) µΩ cm, and dividing by the thickness gives a sheet resistance of 30.9 Ω per square. One crossing term brings the conductivity within 3% of the full value, and two terms within 1%. By the remainder bound, six terms suffice for an error below \(10^{-4}\) in \(\sigma/\sigma_0\). At \(p=0.9\) and the same \(\kappa\), seven suffice. The slower decay of \(p^N\) costs little here, because the factor \(1-p\) in the bound is five times smaller and \(F\) falls quickly by itself.

Dropping all crossing terms gives \(11/0.625=17.6\) µΩ cm, which is 14% too high. The linearized resistivity, \(11(1+0.375)=15.1\) µΩ cm, is only 2% too low, but this closeness is not evidence that crossings are negligible. Let \(C=0.0872\) be the sum of the crossing terms and \(w=0.375-C=0.2878\) the net loss. The true resistivity ratio is \(1/(1-w)=1+w+w^2/(1-w)\). The linearized form omits \(-C=-0.087\) and also omits \(w^2/(1-w)=0.116\), and the two omissions largely cancel at these parameters.

The power series gives the same conductivity by its other route. For \(\kappa=0.5\) the coefficients are \(c_0=0.52188\), \(c_1=0.32395\), \(c_2=0.09108\) and \(c_3=0.03489\), so at \(p=0.5\)

\[
0.52188+0.16198+0.02277+0.00436=0.71099,
\]

with 0.0012 left for the higher powers. About 73% of the conductivity, \(0.5219/0.7122\), comes from momentum gained since the last surface encounter.

The bulk resistivity is close to that of platinum, a candidate metal for narrow interconnects. The values of \(\lambda\) and \(p\) are illustrative, and \(p\) in particular varies with how the surface is made. In a polycrystalline film with grains as small as its thickness, the assumption broken most strongly can be the absence of grain boundaries. In the Mayadas–Shatzkes model, with 5 nm grains and a boundary reflection coefficient of 0.3, the bulk resistivity alone rises by 119%, against 40% from the surfaces here. The two effects would be equal at a reflection coefficient of about 0.12. The value of 15.4 µΩ cm is thus the surface effect in an otherwise bulk-like film, not a forecast for a fine-grained one. If the film is cut into a line 20 nm wide, the sidewalls taken alone, with the same formula and \(p\), add about 10% to the bulk resistivity. Platinum also has several Fermi-surface sheets, so one \(\lambda\) is an effective value, and 10 nm may be too long. At fixed bulk resistivity \(\lambda\) is inversely proportional to the total area of the Fermi surface. An area twice that of the single sphere assumed here would give \(\lambda=5\) nm and a surface effect of about 21% instead of 40%. Changing \(\lambda\) to 7 or 13 nm at fixed bulk resistivity moves the film resistivity by about 8% down or up.

Two further assumptions concern the surface and the quantization of motion across the film. For free electrons, \(\sigma_0=e^2k_F^2\lambda/(3\pi^2\hbar)\), and the chosen bulk values imply a Fermi wave number \(k_F=10.5\) nm⁻¹. Suppose the specularity depends on angle as \(\exp(-4k_F^2r^2\mu^2)\), where \(r\) is the rms roughness, and choose \(r\) so that the average over the arriving flux remains 0.5. The film resistivity then falls by 12%, since grazing carriers, which carry much of the current, reflect almost specularly. The required \(r\) is 0.06 nm, well below an atomic spacing, so under this law \(p=0.5\) describes a very smooth surface. Replacing the integral over \(\mu\) by a sum over the 16 allowed values \(\mu_j=j\pi/(k_Fd)\), at fixed \(k_F\), raises the resistivity by about 7%. Most of this rise comes from a loss of carriers, because a film with hard walls and the bulk \(k_F\) holds 4.5% fewer electrons per volume than the bulk. If \(k_F\) is raised to restore the density, the resistivity increases by only about 2% at fixed \(\tau\), or 3% at fixed \(\lambda\). Even these smaller shifts are several times the third crossing term, which is 0.5% of the conductivity, so carrying the series further refines the evaluation of the model but not the prediction for a real film.

Temperature changes \(\kappa\) as well as the bulk resistivity. If phonons alone limit the bulk and the temperature is not far below the Debye temperature, the bulk resistivity is roughly proportional to temperature and \(\lambda\) is inversely proportional to it. Heating from 300 to 380 K at fixed \(d\) and \(p\) then raises the bulk resistivity by 27% but that of the film by only 19%, to 18.4 µΩ cm. In absolute terms the two rises are nearly equal, 2.9 and 3.0 µΩ cm. To leading order in a thick film, the surface part of the resistivity is \(3(1-p)\rho_0\lambda/(8d)\), with \(\rho_0\) the bulk resistivity, and the product \(\rho_0\lambda\) does not change with temperature. The numbers show that in this example the near-constancy persists at \(\kappa=0.5\), outside the regime where the leading order was derived.
